# Why bimolecular quenching plateaus instead of showing the Marcus inverted region: test program

```python
"""
Result under test: the bimolecular quenching constant kq = 4 pi D RQ stays
nearly flat far into the region where the local electron-transfer rate is
inverted; its own fall is delayed by diffusion, by a solvent reorganisation
energy that grows with distance, and by vibronic channels.
Symbols: G driving force (minus reaction free energy), r pair distance,
sigma contact distance, lam reorganisation energy, S and omega Huang-Rhys
factor and quantum of the inner mode, V0 contact coupling, beta decay constant
of the squared coupling, hD = hbar*D, q = k(r)/D, n pair density, RQ radius.
Energies are in eV and lengths in angstrom; rates are given as hbar*k in eV.
"""
import numpy as np
from math import factorial
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

hbar = const.hbar / const.e
kT = const.k * 298.0 / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10
radius, sigma = 3.5, 7.0
eps_op, eps_s = 1.8, 37.0
V0, beta, omega, S, hD = 0.02, 1.0, 0.2, 1.5, 2.0e-4
lam_v = S * omega
pekar = 1 / eps_op - 1 / eps_s
levels = np.arange(41)
poisson = np.array([np.exp(-S) * S**v / factorial(v) for v in range(41)])
grid = np.linspace(sigma, sigma + 30.0, 3001)


def lam_solvent(r):
    return coulomb * pekar * (1 / radius - 1 / r)


def local_rate(G, r, running=True, quantum=True):
    """hbar*k(r); the classical choice keeps the same total lam."""
    r = np.atleast_1d(np.asarray(r, float))
    lam = lam_solvent(r if running else np.full_like(r, sigma))
    if quantum:
        gap = G - lam[None, :] - omega * levels[:, None]
        fc = poisson @ np.exp(-gap**2 / (4 * lam * kT))
    else:
        lam = lam + lam_v
        fc = np.exp(-(G - lam)**2 / (4 * lam * kT))
    coupling2 = V0**2 * np.exp(-beta * (r - sigma))
    return 2 * np.pi * coupling2 * fc / np.sqrt(4 * np.pi * lam * kT)


def diffuse(r, q):
    """Finite-volume solution of the steady diffusion equation."""
    h = r[1] - r[0]
    w = np.full(r.size, h)
    w[0] = w[-1] = h / 2
    link = ((r[:-1] + r[1:]) / 2)**2 / h
    band = np.zeros((3, r.size))
    band[1] = w * r**2 * q
    band[1, :-1] += link
    band[1, 1:] += link
    band[1, -1] += r[-1]
    band[0, 1:] = -link
    band[2, :-1] = -link
    rhs = np.zeros(r.size)
    rhs[-1] = r[-1]
    n = solve_banded((1, 1), band, rhs)
    return np.sum(w * r**2 * q * n), n, w


def RQ(G, running=True, quantum=True, speed=1.0):
    return diffuse(grid, local_rate(G, grid, running, quantum)
                   / (hD * speed))[0]


def activation_radius(G, running=True, quantum=True):
    """Value RQ would have if diffusion kept n = 1 everywhere."""
    q = local_rate(G, grid, running, quantum) / hD
    return np.trapezoid(grid**2 * q, grid) if hasattr(np, "trapezoid") \
        else np.trapz(grid**2 * q, grid)


def peak_and_half_fall(f):
    coarse = np.arange(0.2, 4.01, 0.1)
    top = coarse[np.argmax([f(G) for G in coarse])]
    res = minimize_scalar(lambda G: -f(G), bounds=(top - 0.1, top + 0.1),
                          method="bounded")
    peak, height = res.x, -res.fun
    return peak, height, brentq(lambda G: f(G) - height / 2, peak, 6.0)


# Cross energy of two charged shells by integrating the product of fields
R_test = 10.0
mu_nodes, mu_weights = np.polynomial.legendre.leggauss(80)


def field_product(s):
    mu_max = min(1.0, (s**2 + R_test**2 - radius**2) / (2 * s * R_test))
    mu = -1 + (mu_nodes + 1) * (mu_max + 1) / 2
    d = np.sqrt(s**2 + R_test**2 - 2 * s * R_test * mu)
    return np.sum(mu_weights * (s - R_test * mu) / d**3) * (mu_max + 1) / 4


cross = sum(quad(field_product, lo, hi, epsabs=1e-10)[0] for lo, hi in
            [(radius, R_test - radius), (R_test - radius, R_test + radius),
             (R_test + radius, np.inf)])
assert abs(cross * R_test - 1) < 1e-5
self_energy = quad(lambda s: 0.5 / s**2, radius, np.inf)[0]
lam_field = coulomb * pekar * (2 * self_energy - cross)
assert abs(lam_field - lam_solvent(R_test)) < 1e-4

# Overlaps from diagonalising the displaced oscillator
ladder = np.diag(np.sqrt(np.arange(1, 80)), 1)
H_disp = np.diag(np.arange(80.0)) - np.sqrt(S) * (ladder + ladder.T)
_, vectors = np.linalg.eigh(H_disp)
assert np.max(np.abs(vectors[0, :20]**2 - poisson[:20])) < 1e-9

# Local rate from the time correlation function
t = np.linspace(-60, 60, 24001)
for G_test in (0.6, 1.5, 2.5):
    lam_c = lam_solvent(sigma)
    corr = np.exp(1j * (G_test - lam_c) * t - lam_c * kT * t**2
                  + S * (np.exp(-1j * omega * t) - 1))
    k_time = V0**2 * np.sum(corr).real * (t[1] - t[0])
    assert abs(k_time / local_rate(G_test, sigma)[0] - 1) < 1e-6

# Radius equation against the density profile
for G_test in (0.5, 1.4, 2.8):
    sol = solve_ivp(lambda r, a: local_rate(G_test, r) / hD * (r - a)**2,
                    (sigma, grid[-1]), [0.0], method="Radau",
                    rtol=1e-8, atol=1e-10)
    assert abs(sol.y[0, -1] - RQ(G_test)) < 3e-3

# Logarithmic law for a strong exponential sink
log_radii = []
for q0 in (20.0, 200.0):
    numeric = diffuse(grid, q0 * np.exp(-beta * (grid - sigma)))[0]
    law = sigma + (np.log(q0 / beta**2) + 2 * np.euler_gamma) / beta
    assert abs(numeric - law) < 5e-3
    log_radii.append(numeric)

# Series law for a thin reaction zone
thin = np.linspace(sigma, sigma + 1.0, 4001)
for strength in (0.3, 1.0, 5.0):
    q_thin = strength * 100 / sigma * np.exp(-100 * (thin - sigma))
    numeric = diffuse(thin, q_thin)[0]
    assert abs(numeric / (sigma * strength / (1 + strength)) - 1) < 0.03

# Sensitivity of the radius to the driving force
G_s, dG = 2.2, 1e-4
slope = (RQ(G_s + dG) - RQ(G_s - dG)) / (2 * dG)
_, n_s, w_s = diffuse(grid, local_rate(G_s, grid) / hD)
dq = (local_rate(G_s + dG, grid) - local_rate(G_s - dG, grid)) / (2*dG*hD)
assert abs(np.sum(w_s * grid**2 * n_s**2 * dq) / slope - 1) < 1e-3
log_slope_R = slope / RQ(G_s)
log_slope_k = dq[0] * hD / local_rate(G_s, sigma)[0]
assert abs(log_slope_R) < abs(log_slope_k)

# Crossover estimate for the fixed-lam classical model
lam_total = lam_solvent(sigma) + lam_v
ratio_m = activation_radius(lam_total, False, False) / sigma
G_cross = lam_total + np.sqrt(4 * lam_total * kT * np.log(ratio_m))
R_cross = RQ(G_cross, False, False)
assert 0.45 < R_cross / sigma < 0.62


# Driving force at which the local-rate maximum leaves contact
def contact_slope(G, quantum):
    pair = local_rate(G, [sigma - 1e-4, sigma + 1e-4], True, quantum)
    return np.log(pair[1] / pair[0]) / 2e-4


lam_slope = coulomb * pekar / sigma**2
G_leave = np.sqrt(lam_total**2 + 4 * lam_total**2 * kT * beta / lam_slope
                  + 2 * lam_total * kT)
G_leave_num = brentq(lambda G: contact_slope(G, False), 1.2, 4.0)
assert abs(G_leave - G_leave_num) < 1e-4
G_leave_quantum = brentq(lambda G: contact_slope(G, True), 1.5, 4.0)

# Each ingredient delays the fall of kq
models = {"fixed lam, classical mode": (False, False),
          "running lam, classical mode": (True, False),
          "fixed lam, quantum mode": (False, True),
          "running lam, quantum mode": (True, True)}
falls = {name: peak_and_half_fall(lambda G, m=m: RQ(G, *m))
         for name, m in models.items()}
bare, run, vib, full = [falls[name][2] for name in models]
assert bare < run < full and bare < vib < full

# Diffusion masks the inversion of the activation-controlled rate
contact_peak, contact_max, contact_fall = peak_and_half_fall(
    lambda G: local_rate(G, sigma)[0])
act_fall = peak_and_half_fall(activation_radius)[2]
fast_fall = peak_and_half_fall(lambda G: RQ(G, speed=100.0))[2]
slow_fall = peak_and_half_fall(lambda G: RQ(G, speed=0.1))[2]
assert act_fall < fast_fall < full < slow_fall
peak_G, peak_R, _ = falls["running lam, quantum mode"]
half_rise = brentq(lambda G: RQ(G) - peak_R / 2, 0.0, peak_G)
contact_drop = contact_max / local_rate(full, sigma)[0]
assert contact_drop > 20

# A ceiling on the local rate hardly changes the plateau
cap = 1.0e-3
k_peak = local_rate(peak_G, grid)
R_capped = diffuse(grid, k_peak / (1 + k_peak / cap) / hD)[0]
assert abs(R_capped / peak_R - 1) < 0.10


def mean_distance(G, running=True):
    q = local_rate(G, grid, running) / hD
    R, n, w = diffuse(grid, q)
    return np.sum(w * grid**3 * q * n) / R


assert mean_distance(2.5) > mean_distance(2.5, False)
to_molar = 4 * np.pi * hD / hbar * const.N_A * 1e-27

print(f"sphere radii {radius} A, contact sigma {sigma} A")
print(f"eps_op {eps_op}, eps_s {eps_s}, Pekar factor {pekar:.4f}")
print(f"T 298 K, kT {kT:.5f} eV; e^2 {coulomb:.4f} eV A")
print(f"V0 {V0} eV, beta {beta} 1/A, hbar*D {hD:.1e} eV A^2")
print(f"omega {omega} eV, S {S}, inner lam {lam_v:.2f} eV")
for r in (7.0, 8.0, 9.0, 10.0, 12.0):
    print(f"lam_s({r:.0f} A) = {lam_solvent(r):.3f} eV")
print(f"lam_s(infinity) = {coulomb * pekar / radius:.3f} eV")
print(f"slope of lam_s at contact {lam_slope:.4f} eV/A")
print("G/eV | contact hbar*k/eV | activation radius/A | RQ/A | mean r/A")
for G in (0.25, 0.5, 0.75, 1.0, 1.5, 2.0, 2.5, 3.0, 3.5):
    print(f"{G:.2f} | {local_rate(G, sigma)[0]:.3e} | "
          f"{activation_radius(G):.4g} | {RQ(G):.4g} | "
          f"{mean_distance(G):.2f}")
print(f"mean r at G=2.5 eV, fixed lam: {mean_distance(2.5, False):.2f} A")
print(f"contact rate: peak G {contact_peak:.3f} eV, "
      f"hbar*k {contact_max:.3e} eV, half-fall {contact_fall:.3f} eV")
print(f"full model: half-rise G {half_rise:.3f} eV, peak G {peak_G:.3f} eV")
print(f"full model: peak RQ {peak_R:.3f} A = {peak_R*to_molar:.3e} /(M s)")
print(f"full model: kq(2.5 eV)/kq(peak) = {RQ(2.5) / peak_R:.3f}")
print(f"contact rate, peak over value at kq half-fall: {contact_drop:.1f}")
print("model: half-fall G of kq/eV, RQ at 3 eV/A")
for name, m in models.items():
    print(f"  {name}: {falls[name][2]:.3f}, {RQ(3.0, *m):.3e}")
print(f"half-fall G, activation only {act_fall:.3f} eV")
print(f"half-fall G, D x 100: {fast_fall:.3f} eV; "
      f"D x 0.1: {slow_fall:.3f} eV")
print(f"fixed classical: lam {lam_total:.3f} eV, km/kD {ratio_m:.1f}, "
      f"Gc {G_cross:.3f} eV, RQ(Gc) {R_cross:.3f} A")
print(f"rate maximum leaves contact: classical {G_leave:.3f} eV, "
      f"quantum {G_leave_quantum:.3f} eV")
print(f"exponential sink, k0/D 20 and 200 1/A^2: RQ "
      f"{log_radii[0]:.3f} and {log_radii[1]:.3f} A")
print(f"at G=2.2 eV: dln(kq)/dG {log_slope_R:.3f} 1/eV, "
      f"dln(k contact)/dG {log_slope_k:.3f} 1/eV")
print(f"local hbar*k capped at {cap:.1e} eV: peak-G RQ {R_capped:.3f} A")
print("all good")
```

Output:

```
sphere radii 3.5 A, contact sigma 7.0 A
eps_op 1.8, eps_s 37.0, Pekar factor 0.5285
T 298 K, kT 0.02568 eV; e^2 14.3996 eV A
V0 0.02 eV, beta 1.0 1/A, hbar*D 2.0e-04 eV A^2
omega 0.2 eV, S 1.5, inner lam 0.30 eV
lam_s(7 A) = 1.087 eV
lam_s(8 A) = 1.223 eV
lam_s(9 A) = 1.329 eV
lam_s(10 A) = 1.413 eV
lam_s(12 A) = 1.540 eV
lam_s(infinity) = 2.174 eV
slope of lam_s at contact 0.1553 eV/A
G/eV | contact hbar*k/eV | activation radius/A | RQ/A | mean r/A
0.25 | 1.874e-06 | 0.223 | 0.2167 | 7.53
0.50 | 4.887e-05 | 6.383 | 3.516 | 7.60
0.75 | 4.575e-04 | 69.99 | 7.281 | 7.95
1.00 | 1.698e-03 | 323.4 | 8.656 | 8.88
1.50 | 2.660e-03 | 889.9 | 10.38 | 10.63
2.00 | 5.802e-04 | 367.7 | 10.6 | 10.97
2.50 | 3.516e-05 | 43.26 | 8.478 | 10.11
3.00 | 8.560e-07 | 2.04 | 1.719 | 10.16
3.50 | 1.038e-08 | 0.04692 | 0.04673 | 10.74
mean r at G=2.5 eV, fixed lam: 8.41 A
contact rate: peak G 1.334 eV, hbar*k 2.992e-03 eV, half-fall 1.752 eV
full model: half-rise G 0.590 eV, peak G 1.817 eV
full model: peak RQ 10.729 A = 2.467e+10 /(M s)
full model: kq(2.5 eV)/kq(peak) = 0.790
contact rate, peak over value at kq half-fall: 469.8
model: half-fall G of kq/eV, RQ at 3 eV/A
  fixed lam, classical mode: 2.180, 1.443e-05
  running lam, classical mode: 2.515, 6.844e-02
  fixed lam, quantum mode: 2.468, 2.696e-01
  running lam, quantum mode: 2.743, 1.719e+00
half-fall G, activation only 1.936 eV
half-fall G, D x 100: 2.075 eV; D x 0.1: 3.038 eV
fixed classical: lam 1.387 eV, km/kD 174.4, Gc 2.245 eV, RQ(Gc) 3.895 A
rate maximum leaves contact: classical 1.808 eV, quantum 2.267 eV
exponential sink, k0/D 20 and 200 1/A^2: RQ 11.150 and 13.453 A
at G=2.2 eV: dln(kq)/dG -0.319 1/eV, dln(k contact)/dG -5.422 1/eV
local hbar*k capped at 1.0e-03 eV: peak-G RQ 10.696 A
all good
```
